Electron counting on the As-terminated GaAs(001) 2x4 surface

**Question**

I am trying to apply the electron-counting rule to arsenic-terminated GaAs(001). The 2x4 cell has three As dimers in its top layer and one missing dimer. I am supposed to show that the electrons exactly fill the As lone pairs and leave the Ga dangling bonds empty.

My count does not close. The six top As atoms bring 6 × 5 = 30 electrons. Filling their bonds and lone pairs seems to need 42. If I add all three valence electrons of each of the eight Ga atoms underneath, I have 54, which is too many. How many Ga electrons belong to the surface? And why should it be one missing dimer in four, rather than one in three or none at all? Finally, if the count works, does that prove that this is the structure of the real surface?

**Answer**

Your 42 is right. The Ga atoms supply 12 electrons to the surface side, because half of their bonds point down into the crystal and need the other 12. To see that this division is not arbitrary, start with the bulk.

**What the rule asks for**

An As atom has five valence electrons and a Ga atom has three. In the bulk each has four equivalent bonds, all to the other element. Dividing the electrons of each atom equally among its bonds gives

As: 5/4 electron per bond
Ga: 3/4 electron per bond
5/4 + 3/4 = 2.

Every bulk bond therefore receives the two electrons it can hold. This is bookkeeping; it says nothing about where the charge sits within the bond.

At the surface some orbitals have no partner. The rule requires two electrons in every bond, two in every As dangling orbital (a lone pair) and none in any Ga dangling orbital. The reason for treating the elements differently is energy. A tetrahedral hybrid is one quarter s and three quarters p, so its mean energy is

ε_h = (ε_s + 3ε_p)/4.

With round model values on the scale of GaAs, ε_s = −8 eV and ε_p = 1 eV for As, and −3 eV and 4 eV for Ga, this gives

As: (−8 + 3)/4 = −1.25 eV
Ga: (−3 + 12)/4 = 2.25 eV.

Electrons lower their energy by moving from a Ga hybrid to an As hybrid. Coupling to the neighbouring bonds shifts both levels, so these two numbers alone do not prove that a gap remains. That needs a separate calculation, given below.

**Counting the orbitals**

Let x be the dimer direction and y the direction of the fourfold period. Consider a 2xN cell with D dimers in the top layer, so that N − D dimers are missing. The Ga layer below is complete and has 2N atoms. I assume that it contains no Ga-Ga bonds, and that the crystal below is neutral and undoped.

A top As atom keeps its two bonds to the Ga layer; these back bonds lie in the yz plane. It has lost its two upper neighbours, which leaves two dangling orbitals in the xz plane. One of them forms the dimer bond with the As atom next to it along x. The other remains as the lone pair.

There are 2D top As atoms, so the cell contains

back bonds: 2 × 2D = 4D
dimer bonds: D
As lone pairs: 2D.

Each of the 2N Ga atoms has two orbitals pointing up, which makes 4N in all. The back bonds use 4D of them, so

Ga dangling orbitals: 4N − 4D.

For the 2x4 cell, number the dimer rows 1 to 4 along y and leave row 4 empty. The Ga atoms lie halfway between rows, two at each position. Those at 3½ have lost their neighbour in row 4 but keep the one in row 3. Those at 4½ have also lost their neighbour in row 4, but keep the one in row 1 of the next cell. The missing dimer thus leaves four different Ga atoms with one dangling orbital each.

**Closing the count**

Cut the crystal through the first Ga layer, assigning the upward bonds to the surface and the downward bonds to the bulk. Each Ga atom has two upward orbitals and assigns 3/4 electron to each:

supply from Ga = 2N × 2 × 3/4 = 3N.

The downward bonds receive 3/4 from this layer and 5/4 from the As below. They are full, and so are all bonds deeper down. Nothing is left over there, and nothing is missing. This is what justifies the cut.

The top As atoms have no bonds below the cut, so all their electrons count:

supply from As = 2D × 5 = 10D.

The demand is two electrons for each bond and each lone pair:

required = 2(4D) + 2(D) + 2(2D)
= 8D + 2D + 4D
= 14D.

Subtracting,

available − required = 10D + 3N − 14D = 3N − 4D.

For N = 4 and D = 3:

available = 30 + 12 = 42
required = 24 + 6 + 12 = 42.

The 24 electrons fill twelve back bonds, the 6 fill three dimer bonds, and the 12 fill six lone pairs. None remain for the four Ga dangling orbitals. That is the result you were asked to show.

**Why one missing dimer in four**

Balance requires 3N = 4D. The right side is divisible by 4, so 3N must be too. Since 3 and 4 have no common factor, N itself must be a multiple of 4. The smallest cell is N = 4, with D = 3. A 2x3 cell of this type cannot balance: with one missing dimer it has 9 − 8 = 1 electron too many, and with none missing it has 9 − 12 = −3.

As a check that does not use the cut, I built six-layer slabs from atomic coordinates, closed their lower faces, found the bonds from interatomic distances and counted all the electrons. For N from 1 to 8 and every D from 0 to N, the difference was 3N − 4D. The balanced cells were (N, D) = (4, 3) and (8, 6). The second has the same dimer density as the first. The count fixes this density; it does not fix how the missing dimers are arranged.

**Another way to see the balance**

You can also give every orbital its bulk share, 5/4 for As and 3/4 for Ga, and ask what each surface feature contributes to the surplus:

Ga-As bond: 5/4 + 3/4 − 2 = 0
As-As bond: 5/4 + 5/4 − 2 = +1/2
As lone pair: 5/4 − 2 = −3/4
empty Ga orbital: 3/4 − 0 = +3/4
Ga-Ga bond: 3/4 + 3/4 − 2 = −1/2.

The 2x4 surface has three As-As bonds, six lone pairs and four empty Ga orbitals:

3(1/2) − 6(3/4) + 4(3/4) = 1.5 − 4.5 + 3 = 0.

The empty Ga orbitals and the dimer bonds together supply what the lone pairs lack. This form also handles structures outside the simple family, as the next cases show.

**What happens when the count fails**

A complete dimer layer has D = N = 4, so the difference is 12 − 16 = −4. The surface is not charged, since every atom brought as many electrons as its ionic core requires. Instead, the lone-pair states contain four holes per 2x4 cell. Without the missing dimer, the repeat unit is 2x1 and lacks one electron. Its slab has 212/4 = 53 electrons, an odd number. In a nonmagnetic band description each band holds two electrons per cell, so an odd number cannot fill a whole number of bands, and the surface is metallic. A magnetic state, or a lattice distortion that enlarges the repeat unit to one with an even number of electrons, could change that conclusion. A distortion that keeps the 2x1 cell leaves the number odd.

With two dimers in the 2x4 cell and no Ga-Ga bonds, the difference is 12 − 8 = +4. Now four electrons must enter Ga dangling states. How costly that is depends on the arrangement. In the tight-binding model described below, dimers in alternate rows leave every Ga atom threefold, and the gap (0.70 eV) lies at the filling the rule asks for, four electrons below the true one. Adjacent dimers leave two Ga atoms with only two bonds. The unrelaxed model then has a gap of about 0.5 eV at the true filling and none at the rule's filling. The assumption that Ga dangling orbitals stay empty is thus supported here only for threefold Ga. Forming one Ga-Ga bond removes two empty Ga orbitals and adds one bond, which changes the surplus by

−2(3/4) − 1/2 = −2.

Two such bonds would restore the balance. This is why the condition "no Ga-Ga bonds" belongs in the statement of the result.

**Does the correct count give a gap?**

Counting tells you how many states must be filled. It does not calculate their energies. For that I used a nearest-neighbour tight-binding slab with one s and three p orbitals on each Ga and As atom. It has six atomic layers. Its lower Ga face is closed by pseudo-hydrogen atoms carrying 5/4 electron each, which replace the missing As share of each bond. The Hamiltonian contains orbital energies and hoppings, with no instruction about which dangling orbitals to fill.

The three-dimer slab has, from top to bottom,

30 + 24 + 40 + 24 + 40 + 24 + 20 = 202 electrons,

where the last 20 come from 16 pseudo-hydrogens. They fill 101 bands. On a 4 × 4 set of wavevectors, the highest filled level and the lowest empty level are 0.71 eV apart. The count therefore does end at a gap in this model for this cell. A balanced count does not guarantee a gap: the (8, 6) cell with its two missing dimers adjacent also balances, but it contains twofold Ga atoms and its bands overlap by about 0.15 eV.

The complete dimer layer behaves differently. Its 212 electrons fill 106 bands' worth of states, and the separation there is −0.07 eV: the bands overlap. The rule would require 216 electrons, and at that filling there is a gap of 1.36 eV in this six-layer slab. Its size depends on thickness, because the lowest empty level falls towards the bulk conduction edge as the slab grows: it is 1.06 eV for 14 layers and 0.93 eV for 30. So the gap sits where the rule places it, but this surface is four electrons short of reaching it.

The 0.71 eV is unchanged on a 20 × 16 set of wavevectors and for slabs of 10 and 14 layers; a different closure of the lower face moves it to 0.72 eV. It is not a prediction for real GaAs. The parameters are round, the charge is not self-consistent, and the threefold Ga atoms are held at their bulk positions. If such a Ga atom moved into the plane of its three neighbours, its dangling orbital would become pure p. Its on-site energy would then rise from 2.25 to 4 eV in this parameter set. The bands do not follow that shift directly: with the hoppings left unchanged, this move raises the lowest empty level by only about 0.01 eV, and the gap grows to about 0.82 eV because the highest filled level drops.

**What "exactly filled" means**

The word "exactly" applies to the number of electrons and available states. It does not mean that each As hybrid holds two electrons and each Ga hybrid none. To see the difference, take for each threefold atom the hybrid pointing away from its three bonds. In the three-dimer slab, the mean populations are 1.68 electrons for As and 0.31 for Ga.

These hybrids are not eigenstates. They mix with the neighbouring bonds, so part of an As hybrid appears in empty bands and part of a Ga hybrid appears in filled ones. The 101 bands below the gap are nevertheless completely filled. A fractional hybrid population is therefore compatible with an exact count.

**Is this the real surface?**

The count does not prove that. Consider another 2x4 structure: keep two neighbouring top dimers, remove the two Ga atoms in the middle of the wider trench, and let the two exposed As atoms of the third layer form a dimer. It again has three As-As bonds, six lone pairs and four Ga dangling orbitals, so its surplus is also

1.5 − 4.5 + 3 = 0.

Its slab has 186 electrons available and 186 required. The six-layer model gives a separation of 0.71 eV and hybrid populations of 1.68 and 0.31, the same as before to the printed digits (with ten layers the separation is 0.70 eV). This agreement does not mean that their total energies are equal.

This second structure is the accepted one for the usual As-rich 2x4 surface. Choosing between the two requires total energies, including relaxation and electrostatic interactions. The three-dimer cell contains two more As and two more Ga atoms, so the energy of two bulk GaAs pairs must be subtracted from it before comparing. In equilibrium with the bulk crystal, the chemical potentials of Ga and As add up to the energy of one such pair, so the As chemical potential cancels from this comparison. It matters when the structures differ in their excess of As over Ga. Electron counting reduces the list of candidates; it does not rank those that pass.

**How much error matters electrically?**

For a lattice constant a = 0.565 nm, the surface lattice step is a/√2. The 2x4 cell has area

A = 2(a/√2) × 4(a/√2) = 4a² = 1.277 nm²,

or 7.83 × 10¹³ cells per cm². A miscount of four electrons in every cell is 3.13 × 10¹⁴ electrons/cm².

Compare this with the charge that doping can supply. Take n-type GaAs with rough values: donor density N_d = 10¹⁸ cm⁻³, relative permittivity 13 and a potential drop V = 0.70 V between the surface and the interior. This drop is what "barrier" means below. If all donors are ionized and the depleted layer contains no mobile electrons, the field at depth z is

F(z) = eN_d(W − z)/ε,

where W is the depletion width and F vanishes at z = W. Integrating from 0 to W gives the potential drop:

V = eN_dW²/(2ε), so W = √(2εV/(eN_d)) = 31.7 nm.

The charge removed from this layer, in electrons per area, is

N_dW = 10¹⁸ cm⁻³ × 3.17 × 10⁻⁶ cm = 3.17 × 10¹² cm⁻².

Divided by the cell density, this is 0.0405 electron per 2x4 cell. That is small beside the 42 electrons in the structural count, so doping hardly affects the main balance. It is not small for the device.

Suppose an extra As dimer fills the missing-dimer site in some cells. Each such defect changes the balance from 0 to −4 and creates four vacancies in lone-pair states. If all four can accept an electron, the fraction of cells needed to hold the depletion charge is

0.0405/4 ≈ 0.010, or about 1%.

This assumes that the levels stay below the Fermi level as they fill. If repulsion stops each defect at one electron, the required fraction is about 4%. At a fixed barrier, N_dW varies as √N_d, so in this approximation ten times more doping raises either fraction by √10 ≈ 3.2. GaAs is degenerate at these dopings, and electrons spill into the edge of the layer. With Fermi-Dirac statistics and a parabolic band of mass 0.066, the sheet charge at 10¹⁸ cm⁻³ is about 3.09 × 10¹² cm⁻², the factor is about 3.0, and the surface field at 10¹⁹ cm⁻³ reaches about 1.3 MV/cm.

This estimate is for a bare surface, where the defects must hold all the charge removed from the depletion layer. There, filled-in sites in about 1 to 4% of the cells can hold the charge that goes with a 0.70 V drop, provided their levels lie low enough. The estimate does not carry over to a metal contact. The metal can hold the charge itself, and deposited metal, oxide and steps change the bonds being counted. The field at the surface is 2V/W, about 0.44 MV/cm.

Temperature also softens the ideal filling. With the 0.71 eV gap held fixed and the Fermi level at its middle, the occupation of a state at the empty band edge is roughly exp(−gap/2kT). This is 1.1 × 10⁻⁶ at 300 K and 8.8 × 10⁻³ at 870 K, a rough growth temperature. In this model, thermal excitation is negligible for the structural count at room temperature and reaches about one per cent per edge state during growth. The numerical output below lists the inputs and results.

Calculated quantities

```
Balanced cells (N, D), N up to 8: [(4, 3), (8, 6)]
Top As atoms per 2x4 cell: 6
First-layer Ga atoms per 2x4 cell: 8
Electrons from top As: 30
Electrons from Ga to upper side: 12
Available on upper side: 42 electrons
Back bonds: 12; electrons: 24
Dimer bonds: 3; electrons: 6
As lone pairs: 6; electrons: 12
Required on upper side: 42 electrons
Ga atoms with one empty dangling orbital: 4
Two dimers, no Ga-Ga bonds, balance: +4 electrons
Lattice constant (rough input): 0.565 nm
Dimer length (model input): 0.250 nm
As s, p energies (model input): [-8.0, 1.0] eV
Ga s, p energies (model input): [-3.0, 4.0] eV
Hoppings ss, sp, pp-sigma, pp-pi (model input): -1.6, 1.8, 3.0, -0.7 eV
Pseudo-H energy, s and p couplings (model input): -1.2, -2.4, 3.5 eV
Model bulk gap at zero wavevector: 1.48 eV
three dimers: slab electrons available 202, required 202
three dimers: band separation at true filling 0.71 eV
third-layer dimer: slab electrons available 186, required 186
third-layer dimer: band separation at true filling 0.71 eV
complete dimer layer: slab electrons available 212, required 216
complete dimer layer: band separation at true filling -0.07 eV
Complete dimer layer: gap at required filling 1.36 eV
three dimers: mean dangling-hybrid population As 1.68, Ga 0.31 electrons
third-layer dimer: mean dangling-hybrid population As 1.68, Ga 0.31 electrons
2x4 cell area: 1.277 nm2
Cell density: 7.83e+13 cm-2
Four-electron miscount per cell: 3.13e+14 electrons/cm2
Doping (rough input): 1.0e+18 cm-3
Surface barrier (rough input): 0.70 eV
Relative permittivity (rough input): 13.0
Depletion width: 31.7 nm
Depletion sheet density: 3.17e+12 cm-2
Depletion electrons per 2x4 cell: 0.0405
Filled missing-dimer sites needed: 1.01 %
Surface field: 0.441 MV/cm
Thermal factor exp(-gap/2kT) at 300 K: 1.10e-06
Thermal factor exp(-gap/2kT) at 870 K: 8.81e-03
```
